# Why total kinetic energy does not set source–drain tunnelling: a program that tests the result

```python
"""Result under test: in a width-uniform channel with constant parabolic masses,
source-drain transmission depends on Ex = E - Ey, not on total kinetic energy E.
x: transport axis; y: width axis; Ey = hbar^2 ky^2/(2 my), conserved.
U0: barrier top above source band edge; L: barrier length; VD: drain bias.
Internal units: eV and nm; masses in free-electron masses.
Material inputs are rough values for monolayer black phosphorus."""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.special import expit, erfcx
from scipy.constants import hbar, h, e, m_e, k as k_boltzmann

H2 = hbar**2 / (2 * m_e * e) * 1e18       # hbar^2/(2 m0), eV nm^2
MX, MY, GAP, MOBILITY = 0.15, 1.2, 2.0, 200.0
L, U0, VD, TEMP, DENSITY = 5.0, 0.30, 0.50, 300.0, 0.10
J_UNIT = 2 * e**2 / h * 1e12              # nA/um for an integral in eV/nm


def transmission(ex, barrier=U0):
    """Closed formula for a flat barrier and a lowered drain edge."""
    ks = np.sqrt(MX * ex / H2)
    kd = np.sqrt(MX * (ex + VD) / H2)
    kappa = np.sqrt(MX * (barrier - ex) / H2 + 0j)
    s2 = ((np.sinh(kappa * L) / kappa)**2).real
    product = (MX / H2)**2 * barrier * (barrier + VD)
    return 4 * ks * kd / ((ks + kd)**2 + product * s2)


def sliced_transmission(ex, x_points, u_points, slices=280):
    """Carry the wave and its slope from drain to source through slices."""
    d = (x_points[-1] - x_points[0]) / slices
    mids = x_points[0] + (np.arange(slices) + 0.5) * d
    ks = np.sqrt(MX * ex / H2)
    kd = np.sqrt(MX * (ex + VD) / H2)
    psi, slope = np.ones_like(ex) + 0j, 1j * kd
    for u in np.interp(mids, x_points, u_points)[::-1]:
        q = np.sqrt(MX * (ex - u) / H2 + 1e-14j)
        c, s = np.cos(q * d), np.sin(q * d)
        psi, slope = psi * c - slope * s / q, slope * c + psi * q * s
    incident = (psi + slope / (1j * ks)) / 2
    return kd / ks / abs(incident)**2


# Two-dimensional strip with hard side walls, solved on lattice sites.
WIDTH, NY, DX = 4.0, 50, 0.1
N_SOURCE, N_BARRIER, N_DRAIN = 60, 50, 10
STRIP_E = 0.25


def strip_transmission(my_channel=MY, defect_start=None):
    """Flux transmission [drain mode, source mode] for three source modes."""
    nx = N_SOURCE + N_BARRIER + N_DRAIN
    dy = WIDTH / (NY + 1)
    tx = H2 / (MX * DX**2)
    my = np.full(nx, MY)
    my[N_SOURCE:N_SOURCE + N_BARRIER] = my_channel
    pot = np.zeros((nx, NY))
    pot[N_SOURCE:N_SOURCE + N_BARRIER] = U0
    pot[N_SOURCE + N_BARRIER:] = -VD
    if defect_start is not None:
        pot[defect_start:defect_start + 20, :NY // 3] -= 0.5

    def second_difference(n):
        return sp.diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                        [-1, 0, 1])

    ham = (sp.kron(tx * second_difference(nx), sp.identity(NY))
           + sp.kron(sp.diags(H2 / (my * dy**2)), second_difference(NY))
           + sp.diags(pot.ravel()))
    number = np.arange(1, NY + 1)
    modes = np.sqrt(2 / (NY + 1)) * np.sin(
        np.pi * np.outer(number, number) / (NY + 1))
    e_mode = 2 * H2 / (MY * dy**2) * (1 - np.cos(np.pi * number / (NY + 1)))
    matrix = STRIP_E * sp.identity(nx * NY) - ham
    rates = []
    for column, edge in ((0, 0.0), (nx - 1, -VD)):
        c = 1 - (STRIP_E - edge - e_mode) / (2 * tx)
        phase = np.where(c < 1, c + 1j * np.sqrt(np.maximum(1 - c**2, 0)),
                         c - np.sqrt(np.maximum(c**2 - 1, 0)))
        sigma = modes @ np.diag(-tx * phase) @ modes.T
        place = sp.csr_matrix(([1.0], ([column], [column])), shape=(nx, nx))
        matrix = matrix - sp.kron(place, sp.csr_matrix(sigma))
        rates.append(2 * tx * phase.imag)
    drive = np.zeros((nx * NY, 3), dtype=complex)
    drive[:NY] = modes[:, :3]
    green = modes.T @ splu(sp.csc_matrix(matrix)).solve(drive)[-NY:]
    return rates[1][:, None] * rates[0][None, :3] * abs(green)**2


strip_ey = H2 / MY * (np.arange(1, 4) * np.pi / WIDTH)**2
strip = strip_transmission()
strip_diag = np.diag(strip[:3])
strip_formula = transmission(STRIP_E - strip_ey)
off_diagonal = strip.copy()
off_diagonal[range(3), range(3)] = 0
assert off_diagonal.max() < 1e-8 * strip_diag.min()
# Four percent covers lattice errors in mode energies and barrier edges.
assert np.allclose(strip_diag, strip_formula, rtol=0.04)

MASS_RATIO = 1.2
changed = strip_transmission(my_channel=MASS_RATIO * MY)[2, 2]
changed_barrier = U0 + strip_ey[2] * (1 / MASS_RATIO - 1)
changed_formula = transmission(STRIP_E - strip_ey[2], changed_barrier)
assert abs(changed / changed_formula - 1) < 0.04
assert changed > 1.2 * strip_diag[2]

mixed = np.mean([strip_transmission(defect_start=s)[:, 2]
                 for s in (5, 15, 25, 35)], axis=0)
mixing_gain = mixed.sum() / strip_diag[2]
converted_share = 1 - mixed[2] / mixed.sum()
assert mixing_gain > 1.5 and converted_share > 0.5

# Energy grid, sliced solution, and monotonic rise below the barrier top.
DE = 0.0003
energy = (np.arange(4000) + 0.5) * DE
t_energy = transmission(energy)
t_slices = sliced_transmission(energy, [0, L], [U0, U0])
assert np.allclose(t_energy, t_slices, rtol=1e-6)
below = energy < U0
assert np.all(np.diff(t_energy[below]) > 0)

# Source filling and current.
dos = np.sqrt(MX * MY) / (2 * np.pi * H2)


def filling(temp):
    kt = k_boltzmann * temp / e
    return kt, kt * np.log(np.expm1(DENSITY / (dos * kt)))


DKY = 6.2 / 600
ky = (np.arange(600) + 0.5) * DKY
ey = H2 * ky**2 / MY


def spectrum(t_values, kt, mu):
    occupation = expit((mu - energy[:, None] - ey[None, :]) / kt)
    supply = occupation.sum(axis=1) * DKY / np.pi
    return J_UNIT * t_values * supply * DE


kT, mu = filling(TEMP)
flow = spectrum(t_energy, kT, mu)
j_tunnel, j_over = flow[below].sum(), flow[~below].sum()
j_right = j_tunnel + j_over
mode_count = np.sqrt(MY * energy / H2) / np.pi
j_wrong = J_UNIT * DE * np.sum(t_energy * mode_count
                               * expit((mu - energy) / kT))

# Direct sums over source states, from the definition of current.
DKX = 2.17 / 2400
kx = (np.arange(2400) + 0.5) * DKX
ex_k = H2 * kx**2 / MX
e_total = ex_k[:, None] + ey[None, :]
fermi = expit((mu - e_total) / kT)
flux = (2 * H2 * kx / MX)[:, None] * DKX * DKY / np.pi
j_right_k = J_UNIT * np.sum(flux * transmission(ex_k)[:, None] * fermi)
j_wrong_k = J_UNIT * np.sum(flux * transmission(e_total) * fermi)
density_k = 2 * 4 * fermi.sum() * DKX * DKY / (4 * np.pi**2)
assert abs(j_right_k / j_right - 1) < 3e-3
assert abs(j_wrong_k / j_wrong - 1) < 3e-3
assert abs(density_k / DENSITY - 1) < 3e-3

u = U0 / kT
classical_factor = 2 * np.sqrt(u / np.pi) + erfcx(np.sqrt(u))
classical_flux = flux * np.exp(-e_total / kT)
factor_k = classical_flux[e_total > U0].sum() / classical_flux[ex_k > U0].sum()
# Two percent covers the grid cell cut by the sharp barrier threshold.
assert abs(factor_k / classical_factor - 1) < 0.02

# Sizes of neglected or separately treated effects.
# The 2 nm slopes are centred on the abrupt edges; the current depends on this.
# The two-band model gives both bands the same transverse mass; a heavier
# valence mass weakens the effect of Ey.
# The free path is the Boltzmann mean of |vx| times the scattering time, so for
# this degenerate source it gives only an order of magnitude.
# The defect gain above is for source mode 3 alone, not for the total leakage.
ramp_x, ramp_u = [-1, 1, L - 1, L + 1], [0, U0, U0, -VD]
j_ramp = spectrum(sliced_transmission(energy, ramp_x, ramp_u), kT, mu).sum()
j_back = spectrum(t_energy, kT, mu - VD).sum()
kT_hot, mu_hot = filling(400.0)
j_hot = spectrum(t_energy, kT_hot, mu_hot).sum()
boltzmann_supply = np.sqrt(MY * kT / (4 * np.pi * H2))
j_boltzmann = J_UNIT * DE * boltzmann_supply * np.sum(
    t_energy * np.exp((mu - energy) / kT))


def two_band_kappa(ex, e_y):
    return np.sqrt(MX / H2 * (U0 - ex) * (1 - (U0 - ex - 2 * e_y) / GAP))


kappa_parabolic = np.sqrt(MX * (U0 - 0.10) / H2)
band_factors = []
for e_y in (0.0, 0.30):
    kappa2 = two_band_kappa(0.10, e_y)
    coupling = np.sqrt(H2 * GAP / MX) * 1j * kappa2
    half = GAP / 2 + e_y
    matrix2 = np.array([[U0 + half, -1j * coupling],
                        [1j * coupling, U0 - half]])
    target = GAP / 2 + 0.10 + e_y
    assert min(abs(np.linalg.eigvals(matrix2) - target)) < 1e-9
    band_factors.append(np.exp(-2 * L * (kappa2 - kappa_parabolic)))

tau = MOBILITY * 1e-4 * MX * m_e / e
speed = np.sqrt(2 * kT * e / (np.pi * MX * m_e))
free_path = speed * tau * 1e9

print(f"masses mx, my (rough): {MX}, {MY} m0")
print(f"length {L} nm; barrier {U0:.2f} eV; drain bias {VD:.2f} V")
print(f"temperature {TEMP:.0f} K; kT = {kT:.5f} eV")
print(f"source density = {DENSITY*1e14:.2e} cm^-2")
print(f"source Fermi level above band edge = {mu:.4f} eV")
for name, ex, e_y in (("A", .20, 0.), ("B", .05, .15),
                      ("C", .10, .30), ("D", .10, 0.)):
    decay = np.sqrt(MX * (U0 - ex) / H2)
    print(f"{name}: E={ex+e_y:.2f}, Ex={ex:.2f}, Ey={e_y:.2f} eV; "
          f"kappa={decay:.4f} nm^-1; T={transmission(ex):.3e}")
print(f"T ratio A/B = {transmission(.20)/transmission(.05):.2f}")
print(f"mistaken T for C, using E=0.40 eV: {transmission(.40):.4f}")
print(f"mistaken/correct T for C = {transmission(.4)/transmission(.1):.1f}")
print(f"correct tunnelling current = {j_tunnel:.2f} nA/um")
print(f"correct over-barrier current = {j_over:.2f} nA/um")
print(f"correct total current = {j_right:.2f} nA/um = {j_right/1e3:.4f} uA/um")
print(f"tunnelling share of total = {100*j_tunnel/j_right:.1f} %")
print(f"mistaken total current = {j_wrong:.2f} nA/um")
print(f"mistaken/correct total current = {j_wrong/j_right:.3f}")
print(f"k-space currents, correct and mistaken = {j_right_k:.2f}, "
      f"{j_wrong_k:.2f} nA/um")
print(f"U0/kT = {u:.3f}; classical mistake factor = {classical_factor:.3f}")
print(f"classical factor from k-space sum = {factor_k:.3f}")
print(f"strip: width {WIDTH} nm, total energy {STRIP_E} eV")
for n in (0, 1, 2):
    print(f"strip mode {n+1}: Ey={strip_ey[n]:.4f} eV; T lattice="
          f"{strip_diag[n]:.3e}, formula={strip_formula[n]:.3e}")
print(f"strip largest mode-changing T = {off_diagonal.max():.1e}")
print(f"channel my times {MASS_RATIO}: mode-3 barrier={changed_barrier:.4f} eV")
print(f"  T lattice={changed:.3e}, formula={changed_formula:.3e}")
print("source defect: depth 0.5 eV, length 2 nm, about 1/3 of width")
print(f"  mode-3 T gain, mean of 4 positions = {mixing_gain:.2f}")
print(f"  share leaving in other modes = {100*converted_share:.1f} %")
print(f"2 nm sloping edges: total current = {j_ramp:.2f} nA/um, "
      f"ratio {j_ramp/j_right:.3f}")
print(f"Boltzmann/Fermi total current = {j_boltzmann/j_right:.3f}")
print(f"drain backflow/source current = {j_back/j_right:.1e}")
print(f"400 K, same density: Fermi level {mu_hot:.4f} eV, "
      f"current {j_hot:.2f} nA/um")
print(f"two-band exponential factor on T, gap {GAP} eV, Ex=0.10 eV:")
print(f"  Ey=0: {band_factors[0]:.3f}; Ey=0.30 eV: {band_factors[1]:.3f}")
print(f"mobility (rough) = {MOBILITY:.0f} cm2/Vs; "
      f"mean free path estimate = {free_path:.2f} nm")
print(f"drain-edge field over 2 nm = {(U0+VD)/2*10:.2f} MV/cm")
print(f"channel valence edge = {U0-GAP:.2f} eV; drain conduction edge = "
      f"{-VD:.2f} eV")
assert U0 - GAP < -VD
print("all tests passed")
```

Printed output:

```
masses mx, my (rough): 0.15, 1.2 m0
length 5.0 nm; barrier 0.30 eV; drain bias 0.50 V
temperature 300 K; kT = 0.02585 eV
source density = 1.00e+13 cm^-2
source Fermi level above band edge = 0.0533 eV
A: E=0.20, Ex=0.20, Ey=0.00 eV; kappa=0.6275 nm^-1; T=4.692e-03
B: E=0.20, Ex=0.05, Ey=0.15 eV; kappa=0.9921 nm^-1; T=1.358e-04
C: E=0.40, Ex=0.10, Ey=0.30 eV; kappa=0.8874 nm^-1; T=4.572e-04
D: E=0.10, Ex=0.10, Ey=0.00 eV; kappa=0.8874 nm^-1; T=4.572e-04
T ratio A/B = 34.55
mistaken T for C, using E=0.40 eV: 0.9600
mistaken/correct T for C = 2099.5
correct tunnelling current = 233.53 nA/um
correct over-barrier current = 8.37 nA/um
correct total current = 241.90 nA/um = 0.2419 uA/um
tunnelling share of total = 96.5 %
mistaken total current = 473.91 nA/um
mistaken/correct total current = 1.959
k-space currents, correct and mistaken = 241.90, 473.91 nA/um
U0/kT = 11.605; classical mistake factor = 4.003
classical factor from k-space sum = 4.005
strip: width 4.0 nm, total energy 0.25 eV
strip mode 1: Ey=0.0196 eV; T lattice=1.011e-02, formula=1.014e-02
strip mode 2: Ey=0.0783 eV; T lattice=2.377e-03, formula=2.375e-03
strip mode 3: Ey=0.1763 eV; T lattice=2.506e-04, formula=2.470e-04
strip largest mode-changing T = 8.5e-32
channel my times 1.2: mode-3 barrier=0.2706 eV
  T lattice=4.719e-04, formula=4.662e-04
source defect: depth 0.5 eV, length 2 nm, about 1/3 of width
  mode-3 T gain, mean of 4 positions = 10.01
  share leaving in other modes = 94.9 %
2 nm sloping edges: total current = 428.78 nA/um, ratio 1.773
Boltzmann/Fermi total current = 1.559
drain backflow/source current = 6.2e-09
400 K, same density: Fermi level 0.0490 eV, current 606.12 nA/um
two-band exponential factor on T, gap 2.0 eV, Ex=0.10 eV:
  Ey=0: 1.577; Ey=0.30 eV: 0.429
mobility (rough) = 200 cm2/Vs; mean free path estimate = 2.37 nm
drain-edge field over 2 nm = 4.00 MV/cm
channel valence edge = -1.70 eV; drain conduction edge = -0.50 eV
all tests passed
```
